# Why a d0 metal ethyl can be agostic yet resist elimination: a numerical check

```python
"""Why a d0 metal ethyl can be beta-agostic yet resist beta-H elimination.

Result under test: a d0 centre accepts C-H charge, but its alkene hydride lacks
the d -> pi* stabilisation available to a d pair of the right symmetry.
Elimination energy = E(alkene hydride) - E(agostic ethyl), positive if uphill.
Binding energy = E(fragment) + E(ethylene) - E(complex), positive if bound.
Pi* channel energy = E(ethylene pi* functions removed) - E(full basis).
Axes of alkene complexes: metal at origin, alkene on z, C=C along x.
Orbital classes: 0 even/even, 1 odd in y, 2 odd in x, 3 odd in both x and y.
Lengths are in angstrom, energies in eV unless a name says otherwise.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"  # one core: extra threads only wait on each other
import numpy as np
from pyscf import ao2mo, gto, scf, mp
from scipy import constants as const

HARTREE = const.physical_constants["Hartree energy in eV"][0]
KJMOL = const.e * const.N_A / 1000
METALS = ("Y", "Zr", "Nb", "Mo")
BASIS = {"C": "6-31g*", "H": "6-31g", **{m: "def2-svp" for m in METALS}}
POINTS = np.random.default_rng(4).normal(size=(200, 3)) * 1.8


def is_odd(mol, coeff, axis):
    """1 for orbitals that change sign when one coordinate is reversed."""
    mirrored = POINTS.copy()
    mirrored[:, axis] *= -1
    psi = mol.eval_gto("GTOval_sph", POINTS) @ coeff
    image = mol.eval_gto("GTOval_sph", mirrored) @ coeff
    return (np.sum(psi * image, axis=0) < 0).astype(int)


def orbital_classes(mol, coeff):
    return 2 * is_odd(mol, coeff, 0) + is_odd(mol, coeff, 1)


def make_mol(atoms, charge, spin=0):
    elements = {a[0] for a in atoms}
    ecp = {e: "def2-svp" for e in elements if e in METALS}
    return gto.M(atom=atoms, basis={e: BASIS[e] for e in elements}, ecp=ecp,
                 charge=charge, spin=spin, verbose=0)


def solve_mol(mol, pairs=None, integrals=None, span=None, guess=None):
    """Restricted Hartree-Fock.

    pairs: electron pairs per orbital class; integrals: (hcore, overlap, eri);
    span: columns spanning a reduced basis in which the integrals are given.
    """
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-7
    mf.max_cycle = 200
    if integrals is not None:
        hcore, overlap, eri = integrals
        mf.get_hcore = lambda *args: hcore
        mf.get_ovlp = lambda *args: overlap
        mf._eri = eri
    if pairs is not None:
        assert 2 * sum(pairs) == mol.nelectron
        mf.level_shift = 0.2

        def get_occ(mo_energy=None, mo_coeff=None):
            energy = mf.mo_energy if mo_energy is None else mo_energy
            coeff = mf.mo_coeff if mo_coeff is None else mo_coeff
            kind = orbital_classes(mol, coeff if span is None else span @ coeff)
            occ = np.zeros(len(energy))
            for k, number in enumerate(pairs):
                members = np.where(kind == k)[0]
                members = members[np.argsort(energy[members])]
                occ[members[:number]] = 2
            return occ
        mf.get_occ = get_occ
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def solve(atoms, charge=1, pairs=None, near=None):
    """near: a solved neighbouring geometry whose density starts this one."""
    guess = None if near is None else np.array(near.make_rdm1())
    return solve_mol(make_mol(atoms, charge), pairs, guess=guess)


def mp2_energy(mf):
    carbons = sum(mf.mol.atom_symbol(i) == "C" for i in range(mf.mol.natm))
    return mp.MP2(mf, frozen=carbons).run().e_tot


def ethylene(z=0.0):
    half, ch, angle = 0.665, 1.08, np.radians(58.5)
    x, y = half + ch * np.cos(angle), ch * np.sin(angle)
    return ([("C", (s * half, 0.0, z)) for s in (1, -1)]
            + [("H", (s * x, t * y, z)) for s in (1, -1) for t in (1, -1)])


def t_fragment(metal, length):
    return [(metal, (0.0, 0.0, 0.0)), ("H", (0.0, 0.0, -length)),
            ("H", (0.0, length, 0.0)), ("H", (0.0, -length, 0.0))]


def pyramid_fragment(length=1.83, polar=np.radians(112)):
    atoms = [("Zr", (0.0, 0.0, 0.0))]
    for azimuth in np.radians([0, 120, 240]):
        atoms.append(("H", tuple(length * np.array([
            np.sin(polar) * np.cos(azimuth), np.sin(polar) * np.sin(azimuth),
            np.cos(polar)]))))
    return atoms


def zr_ethyl(angle_deg, hydride_deg, beta_ch=1.09):
    """[H2Zr-CH2-CH3]+; atom 0 is Zr, atom 5 is the beta H facing it."""
    theta, tilt = np.radians([angle_deg, hydride_deg])
    z = np.array([0.0, 0.0, 1.0])
    to_m = np.array([1.0, 0.0, 0.0])
    to_c = np.array([np.cos(theta), np.sin(theta), 0.0])
    metal, c_beta = 2.20 * to_m, 1.53 * to_c
    back = -(to_m + to_c) / np.linalg.norm(to_m + to_c)
    side = to_m - (to_m @ to_c) * to_c
    side /= np.linalg.norm(side)
    hcc, half = np.radians(111), np.radians(54)
    atoms = [("Zr", metal), ("C", np.zeros(3)), ("C", c_beta)]
    atoms += [("H", 1.09 * (np.cos(half) * back + s * np.sin(half) * z))
              for s in (1, -1)]
    for turn, length in ((0, beta_ch), (120, 1.09), (240, 1.09)):
        t = np.radians(turn)
        direction = (-np.cos(hcc) * to_c
                     + np.sin(hcc) * (np.cos(t) * side + np.sin(t) * z))
        atoms.append(("H", c_beta + length * direction))
    bisector = np.array([-np.cos(tilt), -np.sin(tilt), 0.0])
    atoms += [("H", metal + 1.83 * (np.cos(half) * bisector
                                    + s * np.sin(half) * z)) for s in (1, -1)]
    return [(name, tuple(place)) for name, place in atoms]


# Two-level model: total energy from diagonalisation against the closed form.
gap, coupling = 4.0, 1.5
drop = np.sqrt(gap**2 / 4 + coupling**2) - gap / 2
levels = np.linalg.eigvalsh([[0.0, coupling], [coupling, gap]])
gains = []
for electrons in (0, 2, 4):
    fill = np.array([min(electrons, 2), max(electrons - 2, 0)])
    gains.append(fill @ np.array([0.0, gap]) - fill @ levels)
assert np.allclose(gains, [0, 2 * drop, 0], atol=1e-12)
print(f"Model gap, coupling: {gap:.1f}, {coupling:.1f} eV")
print("Model gain for 0, 2, 4 electrons: "
      + ", ".join(f"{abs(g):.3f}" for g in gains) + " eV")

# Agostic ethyl: the hydride tilt is chosen separately at each Zr-C-C angle.
ethyl = {}
for angle in (115, 84):
    first = solve(zr_ethyl(angle, 125))
    second = solve(zr_ethyl(angle, 155), near=first)
    ethyl[angle] = min(((first, 125), (second, 155)),
                       key=lambda item: item[0].e_tot)
open_mf, open_tilt = ethyl[115]
closed_mf, closed_tilt = ethyl[84]
open_long = solve(zr_ethyl(115, open_tilt, 1.15), near=open_mf)
closed_long = solve(zr_ethyl(84, closed_tilt, 1.15), near=closed_mf)
stretch_open = (open_long.e_tot - open_mf.e_tot) * HARTREE
stretch_closed = (closed_long.e_tot - closed_mf.e_tot) * HARTREE
agostic_mf = min((closed_mf, closed_long), key=lambda item: item.e_tot)
agostic_hf = (open_mf.e_tot - agostic_mf.e_tot) * HARTREE
xyz = agostic_mf.mol.atom_coords(unit="Angstrom")
zr_h = np.linalg.norm(xyz[0] - xyz[5])
bridge_ch = np.linalg.norm(xyz[2] - xyz[5])
print("Zr-C-C angle, open and agostic: 115, 84 deg")
print(f"Agostic Zr...H and C-H distances: {zr_h:.2f}, {bridge_ch:.2f} angstrom")
print(f"C-H stretch 1.09 to 1.15 angstrom, open: {stretch_open:.3f} eV")
print(f"Same C-H stretch, closed: {stretch_closed:.3f} eV")

# Elimination and its energy cycle for the d0 zirconium cation.
free_alkene = solve(ethylene(), charge=0)
free_hydride = solve(pyramid_fragment())
product_distances = (2.4, 2.6, 2.8)
products = []
for distance in product_distances:
    products.append(solve(pyramid_fragment() + ethylene(distance),
                          near=products[-1] if products else None))
summary = {}
for name, energy in (("HF", lambda mf: mf.e_tot), ("MP2", mp2_energy)):
    separated = energy(free_hydride) + energy(free_alkene)
    e_open, e_agostic = energy(open_mf), energy(agostic_mf)
    e_products = [energy(mf) for mf in products]
    best = int(np.argmin(e_products))
    free = (separated - e_open) * HARTREE
    contact = (e_open - e_agostic) * HARTREE
    binding = (separated - e_products[best]) * HARTREE
    elimination = (e_products[best] - e_agostic) * HARTREE
    loss = (separated - e_agostic) * HARTREE
    summary[name] = (contact, elimination, loss)
    print(f"{name} best Zr to C=C midpoint distance in scan: "
          f"{product_distances[best]:.1f} angstrom")
    print(f"{name} open ethyl to free hydride + alkene: {free:.3f} eV")
    print(f"{name} agostic gain: {contact:.3f} eV")
    print(f"{name} alkene binding in d0 product: {binding:.3f} eV")
    print(f"{name} elimination energy: {elimination:.3f} eV"
          f" = {elimination * KJMOL:.1f} kJ/mol")
    print(f"{name} agostic ethyl to separated products: {loss:.3f} eV")

# All ethylene functions with pi* symmetry: odd in x, even in y, odd in z.
alkene_mo = free_alkene.mo_coeff
pi_star = alkene_mo[:, free_alkene.mol.nelectron // 2]
in_channel = ((orbital_classes(free_alkene.mol, alkene_mo) == 2)
              & (is_odd(free_alkene.mol, alkene_mo, 2) == 1))
assert in_channel[free_alkene.mol.nelectron // 2]
assert np.all(free_alkene.mo_occ[in_channel] == 0)

# Alkene binding with the d pair absent, matched to pi*, or mismatched.
alkene_pairs = np.array([4, 1, 2, 1])
d0 = {"d0": np.array([4, 2, 1, 0])}
d2 = {"d_xz pair": np.array([4, 2, 2, 0]), "d_xy pair": np.array([4, 2, 1, 1])}
systems = [("Y", 1.95, 0, d0, (2.4, 2.7)), ("Nb", 1.75, 0, d2, (2.4, 2.7)),
           ("Zr", 1.83, 1, d0, (2.7,)), ("Mo", 1.70, 1, d2, (2.7,))]
binding_at, population_at, channel_at, overlaps, fragments = {}, {}, {}, {}, {}
for metal, length, charge, states, distances in systems:
    atoms = t_fragment(metal, length)
    previous = {}
    for state, pairs in states.items():
        fragments[metal, state] = solve(atoms, charge, pairs)
    for distance in distances:
        mol = make_mol(atoms + ethylene(distance), charge)
        hcore = scf.hf.get_hcore(mol)
        overlap = mol.intor_symmetric("int1e_ovlp")
        eri = mol.intor("int2e", aosym="s8")
        n_frag = mol.nao - len(alkene_mo)
        basis = np.eye(mol.nao)
        basis[n_frag:, n_frag:] = alkene_mo
        keep = np.r_[np.ones(n_frag, dtype=bool), ~in_channel]
        span = np.ascontiguousarray(basis[:, keep])
        small_overlap = span.T @ overlap @ span
        small_eri = ao2mo.restore(8, ao2mo.kernel(eri, span), span.shape[1])
        small = (span.T @ hcore @ span, small_overlap, small_eri)
        for state, pairs in states.items():
            key = (metal, state, distance)
            fragment = fragments[metal, state]
            total_pairs = pairs + alkene_pairs
            mf = solve_mol(mol, total_pairs, (hcore, overlap, eri),
                           guess=previous.get(state))
            density = np.array(mf.make_rdm1())
            previous[state] = density
            binding_at[key] = (fragment.e_tot + free_alkene.e_tot
                               - mf.e_tot) * HARTREE
            projected = overlap[:, n_frag:] @ pi_star
            population_at[key] = projected @ density @ projected
            occupied = np.linalg.solve(basis, mf.mo_coeff[:, mf.mo_occ > 0])[keep]
            metric = occupied.T @ small_overlap @ occupied
            guess = 2 * occupied @ np.linalg.solve(metric, occupied.T)
            blocked = solve_mol(mol, total_pairs, small, span, guess)
            channel_at[key] = (blocked.e_tot - mf.e_tot) * HARTREE
            if metal == "Nb" and distance == distances[0]:
                kind = orbital_classes(fragment.mol, fragment.mo_coeff)
                wanted = 2 if state == "d_xz pair" else 3
                filled = np.where((kind == wanted) & (fragment.mo_occ > 0))[0]
                lone = filled[np.argmax(fragment.mo_energy[filled])]
                overlaps[state] = abs(fragment.mo_coeff[:, lone]
                                      @ overlap[:n_frag, n_frag:] @ pi_star)
    places = ", ".join(f"{d:.1f}" for d in distances)
    print(f"{metal}H3, charge {charge}, alkene distance: {places} angstrom")
    for state in states:
        for title, table, unit in (("binding", binding_at, "eV"),
                                   ("pi* population", population_at, "electrons"),
                                   ("pi* channel energy", channel_at, "eV")):
            values = ", ".join(f"{table[metal, state, d]:.3f}" for d in distances)
            print(f"{metal} {state} {title}: {values} {unit}")
for state, value in overlaps.items():
    print(f"Nb {state} overlap with pi* at 2.4 angstrom: {value:.4f}")
for metal in ("Nb", "Mo"):
    best = [max(v for k, v in binding_at.items() if k[:2] == (metal, state))
            for state in d2]
    print(f"{metal} best binding, d_xz minus d_xy: {best[0] - best[1]:+.3f} eV")

# Pairing cost: triplet guess with one electron in each of d_xz and d_xy.
singlet = fragments["Nb", "d_xz pair"]
kind = orbital_classes(singlet.mol, singlet.mo_coeff)
filled_xz = np.where((kind == 2) & (singlet.mo_occ > 0))[0]
pair_index = filled_xz[np.argmax(singlet.mo_energy[filled_xz])]
empty_xy = np.where((kind == 3) & (singlet.mo_occ == 0))[0]
alpha, beta = singlet.mo_occ / 2, singlet.mo_occ / 2
alpha[empty_xy[np.argmin(singlet.mo_energy[empty_xy])]] = 1
beta[pair_index] = 0
orbitals = singlet.mo_coeff
start = np.array([(orbitals * occ) @ orbitals.T for occ in (alpha, beta)])
triplet = scf.UHF(make_mol(t_fragment("Nb", 1.75), 0, spin=2)).newton()
triplet.kernel(dm0=start)
assert triplet.converged
pairing = (singlet.e_tot - triplet.e_tot) * HARTREE
print(f"Free NbH3 closed d_xz pair above UHF triplet: {pairing:.3f} eV")

# Rate estimate and free-energy term of released ethylene gas.
temperature, pressure = 400.0, const.torr
thermal = const.k * temperature
rate = thermal / const.h * np.exp(-summary["MP2"][1] * const.e / thermal)
masses = free_alkene.mol.atom_mass_list(isotope_avg=True) * const.atomic_mass
places = free_alkene.mol.atom_coords(unit="Angstrom") * const.angstrom
places = places - masses @ places / masses.sum()
inertia = np.einsum("i,ij,ik->jk", masses, places, places)
moments = np.linalg.eigvalsh(np.trace(inertia) * np.eye(3) - inertia)
q_trans = ((2 * np.pi * masses.sum() * thermal / const.h**2)**1.5
           * thermal / pressure)
q_rot = np.sqrt(np.pi) / 4 * np.prod(
    np.sqrt(8 * np.pi**2 * moments * thermal / const.h**2))
gas_gain = thermal * np.log(q_trans * q_rot) / const.e
print(f"Temperature and ethylene pressure: {temperature:.0f} K, 1 Torr")
print(f"Rate ceiling from MP2 elimination energy: {rate:.2e} 1/s")
print(f"Free-energy gain of released ethylene gas: {gas_gain:.3f} eV")

# Physical claims, each on a computed case that could contradict it.
assert agostic_hf > 0 and summary["MP2"][0] > 0
assert stretch_closed < stretch_open
assert summary["HF"][1] > 0 and summary["MP2"][1] > 0
assert overlaps["d_xz pair"] > 0.05
assert overlaps["d_xy pair"] < 1e-4
matched = channel_at["Nb", "d_xz pair", 2.4]
assert matched > channel_at["Nb", "d_xy pair", 2.4] + 0.2
assert matched > channel_at["Y", "d0", 2.4] + 0.2
matched_cation = channel_at["Mo", "d_xz pair", 2.7]
assert matched_cation > channel_at["Mo", "d_xy pair", 2.7]
assert matched_cation > channel_at["Zr", "d0", 2.7]
matched_population = population_at["Nb", "d_xz pair", 2.4]
assert matched_population > population_at["Nb", "d_xy pair", 2.4] + 0.1
assert matched_population > population_at["Y", "d0", 2.4] + 0.1
assert (binding_at["Nb", "d_xz pair", 2.4]
        > binding_at["Nb", "d_xy pair", 2.4] + 0.2)
print("verified")
```

Output:

```
Model gap, coupling: 4.0, 1.5 eV
Model gain for 0, 2, 4 electrons: 0.000, 1.000, 0.000 eV
Zr-C-C angle, open and agostic: 115, 84 deg
Agostic Zr...H and C-H distances: 2.04, 1.15 angstrom
C-H stretch 1.09 to 1.15 angstrom, open: 0.038 eV
Same C-H stretch, closed: -0.014 eV
HF best Zr to C=C midpoint distance in scan: 2.8 angstrom
HF open ethyl to free hydride + alkene: 1.657 eV
HF agostic gain: 0.167 eV
HF alkene binding in d0 product: 1.462 eV
HF elimination energy: 0.363 eV = 35.0 kJ/mol
HF agostic ethyl to separated products: 1.824 eV
MP2 best Zr to C=C midpoint distance in scan: 2.6 angstrom
MP2 open ethyl to free hydride + alkene: 2.287 eV
MP2 agostic gain: 0.385 eV
MP2 alkene binding in d0 product: 1.744 eV
MP2 elimination energy: 0.928 eV = 89.6 kJ/mol
MP2 agostic ethyl to separated products: 2.672 eV
YH3, charge 0, alkene distance: 2.4, 2.7 angstrom
Y d0 binding: -0.550, 0.195 eV
Y d0 pi* population: 0.031, 0.011 electrons
Y d0 pi* channel energy: 0.045, 0.024 eV
NbH3, charge 0, alkene distance: 2.4, 2.7 angstrom
Nb d_xz pair binding: 0.706, 0.672 eV
Nb d_xz pair pi* population: 0.424, 0.211 electrons
Nb d_xz pair pi* channel energy: 0.723, 0.272 eV
Nb d_xy pair binding: -0.006, 0.501 eV
Nb d_xy pair pi* population: 0.019, 0.006 electrons
Nb d_xy pair pi* channel energy: 0.037, 0.017 eV
ZrH3, charge 1, alkene distance: 2.7 angstrom
Zr d0 binding: 1.102 eV
Zr d0 pi* population: 0.009 electrons
Zr d0 pi* channel energy: 0.051 eV
MoH3, charge 1, alkene distance: 2.7 angstrom
Mo d_xz pair binding: 1.323 eV
Mo d_xz pair pi* population: 0.076 electrons
Mo d_xz pair pi* channel energy: 0.084 eV
Mo d_xy pair binding: 1.465 eV
Mo d_xy pair pi* population: 0.006 electrons
Mo d_xy pair pi* channel energy: 0.037 eV
Nb d_xz pair overlap with pi* at 2.4 angstrom: 0.2387
Nb d_xy pair overlap with pi* at 2.4 angstrom: 0.0000
Nb best binding, d_xz minus d_xy: +0.205 eV
Mo best binding, d_xz minus d_xy: -0.142 eV
Free NbH3 closed d_xz pair above UHF triplet: 1.450 eV
Temperature and ethylene pressure: 400 K, 1 Torr
Rate ceiling from MP2 elimination energy: 1.68e+01 1/s
Free-energy gain of released ethylene gas: 1.029 eV
verified
```
